# Kittel's square-root law for stripe domains in an anisotropic ferroelectric film: a program that tests the result

```python
"""Kittel's law for 180-degree stripe domains in a ferroelectric film.

Result under test: the stripe width that minimizes stray-field plus wall energy is
    w = sqrt(l*d),  l = pi^3 eps0 (e_out + g) wall_energy / (7 zeta(3) P^2),
for films with c*d >> w, where d is the thickness, P the spontaneous polarization,
e_x and e_z the relative permittivities of the film along the modulation and along
the normal, e_out that of the surroundings, g = sqrt(e_x e_z), c = sqrt(e_x/e_z).
The stray energy per film area is a Fourier sum over odd harmonics.
SI units inside; the finite-difference tests use eps0 = P = w = 1.
"""
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

pi = np.pi
ODD = np.arange(1, 40002, 2, dtype=float)
ZETA3 = float(zeta(3))
CATALAN = float(mpmath.catalan)


def stray_sum(width, thickness, pol, e_x, e_z, e_out, vac, half_wall=0.0):
    """Stray energy per film area; half_wall > 0 gives walls tanh(x/half_wall)."""
    g, c = np.sqrt(e_x * e_z), np.sqrt(e_x / e_z)
    k = ODD * pi / width
    charge = 4 * pol / (ODD * pi)
    if half_wall > 0:
        arg = np.minimum(0.5 * pi * k * half_wall, 300.0)
        charge = charge * arg / np.sinh(arg)
    stiffness = vac * k * (e_out + g / np.tanh(0.5 * c * k * thickness))
    return np.sum(charge**2 / (2 * stiffness))


def grid_potential(thickness, e_x, e_z, e_out, h=0.01):
    """Finite-difference potential for w = P = eps0 = 1 in a quarter period.

    x runs from a wall (potential 0) to a domain centre (mirror), z from the
    mid-plane (potential 0) to far outside. Returns phi[z, x] and the face row.
    """
    nx = round(0.5 / h)
    face = round(0.5 * thickness / h)
    top = face + round(2.5 / h)
    eps_link = np.where(np.arange(top) < face, e_z, e_out) / h
    t_z = diags([-eps_link[1:-1], eps_link[:-1] + eps_link[1:], -eps_link[1:-1]],
                [-1, 0, 1])
    node = np.arange(1, top)
    eps_node = np.where(node < face, e_x, e_out).astype(float)
    eps_node[face - 1] = 0.5 * (e_x + e_out)
    main = np.full(nx, 2.0)
    main[0], main[-1] = 3.0, 1.0
    t_x = diags([-np.ones(nx - 1), main, -np.ones(nx - 1)], [-1, 0, 1]) / h
    matrix = kron(t_z * h, identity(nx)) + kron(diags(eps_node * h), t_x)
    source = np.zeros((top - 1, nx))
    source[face - 1] = h
    phi = spsolve(matrix.tocsc(), source.ravel()).reshape(top - 1, nx)
    return phi, face - 1


# ---- Fourier coefficients of the square wave, by quadrature
for n in (1, 2, 3, 5):
    coefficient = 2 * quad(lambda x: np.sin(n * pi * x), 0, 1)[0]
    assert abs(coefficient - (4 / (n * pi) if n % 2 else 0)) < 1e-10

# ---- Fourier sum against the finite-difference solution, thin and thick film
tx, tz, to = 5.0, 2.0, 1.5
tg, tc = np.sqrt(tx * tz), np.sqrt(tx / tz)
grid_error = []
for test_thickness in (0.6, 3.0):
    phi, row = grid_potential(test_thickness, tx, tz, to)
    grid_energy = phi[row].mean()       # two faces, one half of charge*potential
    sum_energy = stray_sum(1.0, test_thickness, 1.0, tx, tz, to, 1.0)
    grid_error.append(abs(grid_energy / sum_energy - 1))
    assert grid_error[-1] < 5e-3        # second-order grid error, step 0.01
thick_coefficient = 7 * ZETA3 / (pi**3 * (to + tg))
assert abs(grid_energy / thick_coefficient - 1) < 5e-3

# ---- local fields of the thick film (phi still holds the thick case)
h = 0.01
face_slope = (3 * phi[row, -1] - 4 * phi[row - 1, -1] + phi[row - 2, -1]) / (2 * h)
assert abs(face_slope / (tc / (to + tg)) - 1) < 1e-2
assert abs(phi[row, -1] / (4 * CATALAN / (pi**2 * (to + tg))) - 1) < 1e-2
col, down = 20, 10
rho, theta = np.exp(-pi * tc * down * h), pi * (col + 0.5) * h
slope = (phi[row - down + 1, col] - phi[row - down - 1, col]) / (2 * h)
slope_formula = (tc / (to + tg) * 2 / pi
                 * np.arctan(2 * rho * np.sin(theta) / (1 - rho**2)))
assert abs(slope / slope_formula - 1) < 1e-2

# ---- vacuum field energy + elastic dipole energy = half of charge*potential
k, half = 2.0, 0.4
amp = 1 / (k * (to + tg / np.tanh(tc * k * half)))


def inside_density(z):
    ex = k * amp * np.sinh(tc * k * z) / np.sinh(tc * k * half)
    ez = tc * k * amp * np.cosh(tc * k * z) / np.sinh(tc * k * half)
    px, pz = (tx - 1) * ex, (tz - 1) * ez
    return 0.5 * (ex**2 + ez**2 + px**2 / (tx - 1) + pz**2 / (tz - 1))


def outside_density(z):
    field2 = 2 * (k * amp * np.exp(-k * (z - half)))**2
    return 0.5 * (field2 + (to - 1)**2 * field2 / (to - 1))


# factor 2 for z < 0, factor 1/2 for the average over x
parts = quad(inside_density, 0, half)[0] + quad(outside_density, half, half + 20)[0]
assert abs(parts / (0.5 * amp) - 1) < 1e-7

# ---- different media on the two faces of a thick film
e_low, energy_two = 6.0, 0.0
for n in range(1, 400, 2):
    kn, sn = n * pi, 4 / (n * pi)
    a = tc * kn * 3.0
    own, cross = tg / np.tanh(a), -tg * 2 * np.exp(-a) / (1 - np.exp(-2 * a))
    v = np.linalg.solve(kn * np.array([[to + own, cross], [cross, e_low + own]]),
                        np.array([sn, -sn]))
    energy_two += 0.25 * sn * (v[0] - v[1])
mean_inverse = 0.5 * (1 / (to + tg) + 1 / (e_low + tg))
assert abs(energy_two / (7 * ZETA3 / pi**3 * mean_inverse) - 1) < 1e-4

# ---- worked example: illustrative values, loosely modelled on strained SrTiO3
eps0, charge_e, k_b = const.epsilon_0, const.e, const.k
P, e_x, e_z, e_out = 0.15, 300.0, 100.0, 1.0
wall_energy, d = 5e-3, 50e-9
e_substrate, gap_eV, temperature = 25.0, 3.2, 77.0
nm = 1e-9
g, c, chi = np.sqrt(e_x * e_z), np.sqrt(e_x / e_z), e_z - 1
stray_slope = 7 * ZETA3 * P**2 / (pi**3 * eps0 * (e_out + g))
length = wall_energy / stray_slope


def kittel(thickness):
    return np.sqrt(length * thickness)


def total(width, thickness, half_wall=0.0):
    return (stray_sum(width, thickness, P, e_x, e_z, e_out, eps0, half_wall)
            + wall_energy * thickness / width)


def best_width(thickness, half_wall=0.0):
    """Stationary point of the full energy, from its slope in log(width)."""
    step = 1e-3

    def slope_of(t):
        return (total(np.exp(t + step), thickness, half_wall)
                - total(np.exp(t - step), thickness, half_wall)) / total(
                    np.exp(t), thickness, half_wall)
    start = np.log(kittel(thickness))
    return np.exp(brentq(slope_of, start + np.log(0.3), start + np.log(30),
                         xtol=1e-12))


w = kittel(d)
w_full = best_width(d)
assert abs(w_full / w - 1) < 1e-6
exponent = np.log(best_width(200 * nm) / best_width(20 * nm)) / np.log(10)
assert abs(exponent - 0.5) < 1e-6
energy = total(w_full, d)
assert abs(energy / (2 * np.sqrt(stray_slope * wall_energy * d)) - 1) < 1e-6

# first exponential correction, where it is small but visible
u = 8.0
d_u = length * (u / (pi * c))**2
B = 16 * g / (7 * ZETA3 * (e_out + g))
shift_formula = 0.5 * B * (1 + u) * np.exp(-u)
shift_full = best_width(d_u) / kittel(d_u) - 1
assert abs(shift_full / shift_formula - 1) < 0.06   # next order is about u*shift
d_one_percent = brentq(lambda t: best_width(t) / kittel(t) - 1.01,
                       2 * length / c**2, 20 * length / c**2, xtol=1e-14)

# wide-stripe limit, convexity in 1/w, and the thin-film turn of the width
single = P**2 * d / (2 * eps0 * e_z)
assert abs(stray_sum(1000 * d, d, P, e_x, e_z, e_out, eps0) / single - 1) < 1e-2
for thick in (d, 1.2 * length / c**2):
    inverse = np.linspace(0.02, 3, 200) / kittel(thick)
    values = np.array([total(1 / s, thick) for s in inverse])
    assert np.all(np.diff(values, 2) > 0)
thin = np.linspace(1.05, 3, 40) * length / c**2
thin_width = np.array([best_width(t) for t in thin])
turn = int(np.argmin(thin_width))
assert 0 < turn < len(thin) - 1 and thin_width[0] > 1.1 * thin_width[turn]

# ---- neglected effects: quartic double well with the same curvature
well = P**2 / (8 * eps0 * chi)           # depth per volume
p = np.linspace(0, 1, 20001)             # polarization / P
curvature = well * ((1 - 1e-4)**2 - 1)**2 / 1e-8 * 2 / P**2
assert abs(curvature * eps0 * chi - 1) < 1e-3
coercive = np.max(4 * well / P * p * (1 - p**2))
loss = np.linspace(1e-3, 1, 1000)
ratio = well * (1 - (1 - loss)**2)**2 / ((loss * P)**2 / (2 * eps0 * chi))
assert ratio.max() <= 1 and ratio.min() > 0.2499
width_factor = 1 / np.sqrt(ratio.min())

half_wall = 3 * eps0 * chi * wall_energy / P**2
gradient = 2 * well * half_wall**2 / P**2
wall_check = quad(lambda q: np.sqrt(2 * gradient * well) * (1 - (q / P)**2), -P, P)[0]
assert abs(wall_check / wall_energy - 1) < 1e-8
for q in (0.5, 1.5):
    smooth = quad(lambda x: np.cos(q * x) / (2 * np.cosh(x)**2), -25, 25, limit=200)[0]
    assert abs(smooth - (0.5 * pi * q) / np.sinh(0.5 * pi * q)) < 1e-8
w_smooth = best_width(d, half_wall)

face_field = c * P / (eps0 * (e_out + g))
face_loss = eps0 * chi * face_field / P
assert 0 < face_loss < 1
peak_volt = 4 * CATALAN * P * w / (pi**2 * eps0 * (e_out + g))
w_substrate = w / np.sqrt(0.5 * (1 + (e_out + g) / (e_substrate + g)))
w_isotropic = w * np.sqrt((e_out + e_z) / (e_out + g))
d_unpolar = 4 * stray_slope * wall_energy / well**2
assert abs(total(best_width(d_unpolar), d_unpolar) / (well * d_unpolar) - 1) < 1e-3
assert energy < well * d < single
thermal = wall_energy * d * w / (k_b * temperature)

print(f"grid vs Fourier sum, d/w=0.6: rel. diff {grid_error[0]:.1e}")
print(f"grid vs Fourier sum, d/w=3.0: rel. diff {grid_error[1]:.1e}")
print(f"input polarization P = {P * 100:.1f} uC/cm2")
print(f"input e_x = {e_x:.0f}, e_z = {e_z:.0f}, e_out = {e_out:.0f}")
print(f"input wall energy = {wall_energy * 1e3:.1f} mJ/m2")
print(f"input thickness d = {d / nm:.0f} nm")
print(f"input temperature = {temperature:.0f} K")
print(f"input band gap (rough) = {gap_eV:.1f} eV")
print(f"input substrate permittivity (rough) = {e_substrate:.0f}")
print(f"g = {g:.2f}, c = {c:.4f}")
print(f"7 zeta(3)/pi^3 = {7 * ZETA3 / pi**3:.5f}")
print(f"stray energy slope a = {stray_slope / 1e6:.3f} mJ/m2 per nm")
print(f"Kittel length l = {length / nm:.4f} nm")
print(f"width, square-root law = {w / nm:.3f} nm")
print(f"width, full sum = {w_full / nm:.3f} nm")
print(f"pi*c*d/w = {pi * c * d / w:.1f}")
print(f"fitted exponent, 20 to 200 nm = {exponent:.6f}")
for t in (20, 50, 100, 200):
    print(f"d = {t} nm: full {best_width(t * nm) / nm:.3f} nm, "
          f"law {kittel(t * nm) / nm:.3f} nm")
print(f"striped film energy = {energy * 1e3:.2f} mJ/m2")
print(f"stray share = {stray_slope * w * 1e3:.2f} mJ/m2")
print(f"wall share = {wall_energy * d / w * 1e3:.2f} mJ/m2")
print(f"single-domain energy, linear response = {single * 1e3:.1f} mJ/m2")
print(f"cost of removing P = {well * d * 1e3:.1f} mJ/m2")
print(f"linear-response stripes cost as much as removing P at d = {d_unpolar / nm:.2f} nm")
print(f"correction test at u = {u:.0f}, d = {d_u / nm:.3f} nm")
print(f"  relative shift: full {shift_full:.5f}, formula {shift_formula:.5f}")
print(f"law off by 1 percent at d = {d_one_percent / nm:.2f} nm")
print(f"smallest width {thin_width[turn] / nm:.2f} nm at d = {thin[turn] / nm:.2f} nm")
print(f"width at d = {thin[0] / nm:.2f} nm: {thin_width[0] / nm:.2f} nm")
print(f"width if e_x were equal to e_z = {w_isotropic / nm:.3f} nm")
print(f"width with substrate below = {w_substrate / nm:.3f} nm")
print(f"wall half-width = {half_wall / nm:.3f} nm")
print(f"width with smooth walls = {w_smooth / nm:.3f} nm")
print(f"field inside the face, linear response = {face_field / 1e8:.3f} MV/cm")
print(f"coercive field of the double well = {coercive / 1e8:.3f} MV/cm")
print(f"fraction of P lost at the face, linear response = {face_loss:.3f}")
print(f"decay length of the loss below the face w/(pi c) = {w / (pi * c) / nm:.3f} nm")
print(f"lowest double-well/linear energy ratio = {ratio.min():.3f}")
print(f"upper bound on width factor from softening along z, P not reversed = {width_factor:.2f}")
print(f"peak face potential, linear response = {peak_volt:.3f} V")
print(f"step between neighbour domains, linear response = {2 * peak_volt:.3f} V")
print(f"formal single-domain voltage, linear response (not sustained by the double well) = {P * d / (eps0 * e_z):.2f} V")
print(f"screening charge P/e = {P / charge_e / 1e4:.3e} per cm2")
print(f"wall patch energy d*w / kT = {thermal:.0f}")
print("finished without a failed check")
```

It prints:

```
grid vs Fourier sum, d/w=0.6: rel. diff 3.2e-04
grid vs Fourier sum, d/w=3.0: rel. diff 2.8e-04
input polarization P = 15.0 uC/cm2
input e_x = 300, e_z = 100, e_out = 1
input wall energy = 5.0 mJ/m2
input thickness d = 50 nm
input temperature = 77 K
input band gap (rough) = 3.2 eV
input substrate permittivity (rough) = 25
g = 173.21, c = 1.7321
7 zeta(3)/pi^3 = 0.27138
stray energy slope a = 3.959 mJ/m2 per nm
Kittel length l = 1.2631 nm
width, square-root law = 7.947 nm
width, full sum = 7.947 nm
pi*c*d/w = 34.2
fitted exponent, 20 to 200 nm = 0.500000
d = 20 nm: full 5.026 nm, law 5.026 nm
d = 50 nm: full 7.947 nm, law 7.947 nm
d = 100 nm: full 11.239 nm, law 11.239 nm
d = 200 nm: full 15.894 nm, law 15.894 nm
striped film energy = 62.92 mJ/m2
stray share = 31.46 mJ/m2
wall share = 31.46 mJ/m2
single-domain energy, linear response = 635.3 mJ/m2
cost of removing P = 160.4 mJ/m2
linear-response stripes cost as much as removing P at d = 7.69 nm
correction test at u = 8, d = 2.730 nm
  relative shift: full 0.00292, formula 0.00285
law off by 1 percent at d = 1.89 nm
smallest width 1.06 nm at d = 0.61 nm
width at d = 0.44 nm: 1.32 nm
width if e_x were equal to e_z = 6.051 nm
width with substrate below = 8.199 nm
wall half-width = 0.584 nm
width with smooth walls = 7.782 nm
field inside the face, linear response = 1.684 MV/cm
coercive field of the double well = 0.329 MV/cm
fraction of P lost at the face, linear response = 0.984
decay length of the loss below the face w/(pi c) = 1.460 nm
lowest double-well/linear energy ratio = 0.250
upper bound on width factor from softening along z, P not reversed = 2.00
peak face potential, linear response = 0.287 V
step between neighbour domains, linear response = 0.574 V
formal single-domain voltage, linear response (not sustained by the double well) = 8.47 V
screening charge P/e = 9.362e+13 per cm2
wall patch energy d*w / kT = 1869
finished without a failed check
```
